# Usable Share of Absorbed Power in a Thermophotovoltaic Cell with a Mirror

## Question

A hot, flat source faces a photovoltaic cell across a vacuum gap much wider than the wavelengths concerned. A photon can create an electron-hole pair in the cell if its energy $E$ exceeds the gap energy $E_g$; such photons are called usable. A mirror behind the cell sends most of the other light back to the source.

Let $P$ be the power emitted by the source per unit area. A fraction $f=0.16$ of this power is carried by usable photons. Of the power below the gap, a fraction $R=0.98$ returns to the source. Unless a part says otherwise, assume that

- the source is black, so it absorbs all the light that returns to it;
- the cell absorbs all usable photons that reach it;
- source and cell see only each other, and no light escapes at the edges;
- emission by the cell is negligible.

For numerical work take $E_g=0.75$ eV, a cell temperature of 300 K and a cell voltage $V=0.50$ V.

**(a)** Find the fraction $s$ of the net power absorbed by the cell that is carried by usable photons. Show that the net heat lost by the source equals the power absorbed by the cell, and discuss the limits $R=0$ and $R\to1$.

**(b)** How strongly does $s$ depend on $R$? What reflectance gives $s=0.90$?

**(c)** Find the source temperature at which $f=0.16$, and the power densities that follow.

**(d)** Find the usable share by number of photons, and an upper limit on the electrical efficiency at the given voltage.

**(e)** The source now has emissivity $e=0.90$ at all photon energies. Find the new share. Then include reflection of usable light at a bare cell surface of refractive index 3.4.

**(f)** Examine the remaining assumptions, and compare the model with real devices.

## Model answers

### (a) The share of usable power

The emitted power divides into $fP$ above the gap and $(1-f)P$ below it. The cell absorbs all of the first part. Of the second it absorbs what the mirror does not return, a fraction $1-R$. The two absorbed powers are therefore

$$
P_{\rm use}=fP,\qquad P_{\rm waste}=(1-f)(1-R)P .
$$

Dividing the usable part by the sum, the common factor $P$ cancels:

$$
s=\frac{P_{\rm use}}{P_{\rm use}+P_{\rm waste}}
=\frac{f}{f+(1-f)(1-R)} .
$$

With the given numbers,

$$
s=\frac{0.16}{0.16+0.84\times0.02}=\frac{0.16}{0.1768}=0.905 .
$$

About 90 percent of the net absorbed power is usable, although usable photons carry only 16 percent of the emitted power.

The returned power $R(1-f)P$ is absorbed by the source and reheats it. The net heat lost by the source is

$$
P-R(1-f)P=fP+(1-f)P-R(1-f)P=fP+(1-f)(1-R)P ,
$$

which is the power absorbed by the cell. The same $s$ is thus also the usable share of the heat that must be supplied to keep the source hot.

Without a mirror, $R=0$ and the denominator is $f+1-f=1$, so $s=f=0.16$. As $R\to1$ the waste vanishes and $s\to1$. At fixed source temperature the usable power $fP$ is the same in both limits. The mirror does not add usable light; it reduces the heat needed to produce it.

The share falls to one half when waste and usable power are equal, $(1-f)(1-R)=f$. This gives $1-R=0.16/0.84=0.19$, or $R=0.81$. A high share therefore requires $1-R$ to be small compared with $f/(1-f)$, and not merely compared with one.

### (b) Sensitivity to the mirror

Write $D=f+(1-f)(1-R)$, so that $s=f/D$. Since $dD/dR=-(1-f)$,

$$
\frac{ds}{dR}=-\frac{f}{D^2}\frac{dD}{dR}=\frac{f(1-f)}{D^2}
=\frac{0.16\times0.84}{0.1768^2}=4.30 .
$$

Near $R=0.98$, one percentage point of reflectance changes the share by about 4.3 percentage points. The slope grows with $R$, because $D$ shrinks. Accordingly, going down to $R=0.97$ lowers $s$ from 90.5 to 86.4 percent, while going up to $R=0.99$ raises it to 95.0 percent. The fraction $f$ is held fixed in this comparison.

To find the reflectance for a chosen share, multiply $s=f/D$ by $D$ and divide by $s$:

$$
f+(1-f)(1-R)=\frac{f}{s}
\quad\Rightarrow\quad
1-R=\frac{f}{1-f}\left(\frac1s-1\right)=\frac{f(1-s)}{s(1-f)} .
$$

For $s=0.90$ this is $0.016/0.756=0.0212$, so $R=97.9$ percent.

### (c) Source temperature and power densities

A black surface at temperature $T$ emits, per unit area and unit photon energy, the power

$$
M(E)=\frac{2\pi E^3}{h^3c^2}\,\frac{1}{e^{E/k_BT}-1},
$$

where $h$ is Planck's constant, $c$ the speed of light and $k_B$ Boltzmann's constant. Substitute $u=E/k_BT$. Then $E^3\,dE=(k_BT)^4u^3\,du$, and the total is

$$
P=\frac{2\pi(k_BT)^4}{h^3c^2}\int_0^\infty\frac{u^3\,du}{e^u-1}
=\frac{2\pi^5k_B^4}{15h^3c^2}\,T^4=\sigma T^4 ,
$$

because the integral equals $\pi^4/15$. The power above the gap has the same prefactor, but its integral starts at $x=E_g/k_BT$. Hence

$$
f=\frac{15}{\pi^4}\int_x^\infty\frac{u^3\,du}{e^u-1}.
$$

For $u>0$ the geometric series gives $1/(e^u-1)=\sum_{n=1}^\infty e^{-nu}$. Three integrations by parts, each lowering the power of $u$ by one, give

$$
\int_x^\infty u^3e^{-nu}du=e^{-nx}\left(\frac{x^3}{n}+\frac{3x^2}{n^2}+\frac{6x}{n^3}+\frac{6}{n^4}\right),
$$

and $f$ is $15/\pi^4$ times the sum of these terms over $n$. The integrand is positive, so $f$ falls steadily as $x$ rises, and one value of $x$ belongs to each $f$. Numerical solution for $f=0.16$ gives $x=5.770$. As a check, the $n=1$ term is

$$
\frac{15}{\pi^4}\,e^{-5.770}\,(192.1+99.9+34.6+6)=0.1598,
$$

and the $n=2$ term adds about 0.0002. The temperature is

$$
T=\frac{E_g}{k_Bx}=\frac{0.75\ \text{eV}}{(8.617\times10^{-5}\ \text{eV/K})\times5.770}=1508\ \text{K}.
$$

At this temperature $P=\sigma T^4=29.36$ W/cm². The parts are

- usable: $0.16\times29.36=4.70$ W/cm²;
- wasted in the cell: $0.0168\times29.36=0.49$ W/cm²;
- returned to the source: $0.8232\times29.36=24.17$ W/cm².

The source needs 5.19 W/cm² of heat to stay at 1508 K, against 29.36 W/cm² without the mirror.

### (d) Photon number and electrical efficiency

The number of photons emitted per unit energy is $M(E)/E$, so $u^3$ is replaced by $u^2$. The fraction of emitted photons that are usable, by number, is

$$
\nu=\frac{\int_x^\infty u^2\,du/(e^u-1)}{\int_0^\infty u^2\,du/(e^u-1)}
=\frac{1}{2\zeta(3)}\sum_{n=1}^\infty e^{-nx}\left(\frac{x^2}{n}+\frac{2x}{n^2}+\frac{2}{n^3}\right),
$$

where $\zeta(3)=\sum_n n^{-3}\approx1.202$. The numerator follows from the same series and two integrations by parts; setting $x=0$ gives the denominator, $2\zeta(3)$. At $x=5.770$ the result is $\nu=0.0609$. If the cell absorbs 2 percent at every energy below the gap, the argument of part (a) applies to photon numbers with $\nu$ in place of $f$:

$$
s_N=\frac{0.0609}{0.0609+0.9391\times0.02}=0.764 .
$$

This is lower than $s$ because each usable photon carries more than $E_g$ and each of the others less. The 90 percent is thus a share of power, not of photon number.

The mean energy of a usable photon is the usable power divided by the usable photon rate:

$$
\bar E=k_BT\,\frac{\int_x^\infty u^3\,du/(e^u-1)}{\int_x^\infty u^2\,du/(e^u-1)}=0.923\ \text{eV}.
$$

If each usable photon delivers one electron of charge magnitude $q$ to the circuit, the current density is

$$
J=\frac{qP_{\rm use}}{\bar E}=\frac{4.698\ \text{W/cm}^2}{0.923\ \text{V}}=5.09\ \text{A/cm}^2 .
$$

The efficiency, electrical output over net absorbed power, is then at most

$$
\eta=\frac{JV}{P_{\rm use}+P_{\rm waste}}=s\,\frac{qV}{\bar E}
=0.905\times\frac{0.50}{0.923}=0.49 .
$$

This is an upper limit for $V=0.50$ V, since any loss of carriers reduces $J$. The factor $s$ describes the optical selection. The factor $qV/\bar E$ describes the energy lost between absorbing a photon and delivering an electron at voltage $V$. A better mirror improves the first factor and, at fixed voltage and source temperature, leaves the second unchanged.

### (e) A source that is not black, and a reflecting cell surface

By Kirchhoff's law a source of emissivity $e$ absorbs a fraction $e$ of the light falling on it and, being opaque, reflects $1-e$. Consider a spectral band in which the cell absorbs a fraction $a$ at each encounter. Of one unit of emitted power, the cell first absorbs $a$ and returns $1-a$. The source reflects $(1-e)(1-a)$ back to the cell, and the process repeats. The total absorbed by the cell is a geometric series:

$$
t(a)=a\sum_{m=0}^{\infty}\big[(1-a)(1-e)\big]^m
=\frac{a}{1-(1-a)(1-e)}=\frac{a}{a+e-ea}.
$$

For $e=1$ this reduces to $t=a$, as used in part (a). Because $e$ is the same at all energies, $f$ is unchanged at fixed temperature. The share becomes

$$
s=\frac{f\,t(a_{\rm high})}{f\,t(a_{\rm high})+(1-f)\,t(a_{\rm low})},
$$

with $a_{\rm high}$ and $a_{\rm low}$ the cell absorptances above and below the gap.

With $a_{\rm high}=1$, $t=1$. With $a_{\rm low}=0.02$, $t=0.02/0.902=0.0222$. Then

$$
s=\frac{0.16}{0.16+0.84\times0.0222}=0.896 .
$$

The share drops by about one point because some below-gap light is reflected by the source and meets the cell again.

For the bare surface, use the reflectance at normal incidence as an estimate for all directions:

$$
R_{\rm front}=\left(\frac{3.4-1}{3.4+1}\right)^2=0.298,
\qquad a_{\rm high}=0.702 .
$$

The below-gap reflectance is held at 98 percent, since it already describes the whole cell. With a black source, $s=0.1124/(0.1124+0.0168)=0.870$. With $e=0.90$ as well, $t(0.702)=0.724$ and $s=0.861$. Reflected usable light is not lost, since it returns to the source, but less of it is absorbed by the cell while the waste stays the same.

### (f) Remaining assumptions and real devices

**Meaning of $R$.** If the below-gap absorptance $a(E)$ varies, the wasted power is $\int_0^{E_g}a(E)M(E)\,dE$. It takes the form used in part (a) if $1-R$ is defined as

$$
1-R=\frac{\int_0^{E_g}a(E)M(E)\,dE}{\int_0^{E_g}M(E)\,dE},
$$

a mean weighted by emitted power. For example, $a(E)=0.04\,E/E_g$ has a plain mean of 2.00 percent over energy but a weighted mean of 2.19 percent, because the mean energy of the below-gap power lies above $E_g/2$. The share is then 89.7 percent.

**Emission by the cell.** Above the gap, replace $E$ by $E-qV$ in the exponent of Planck's law and use the cell temperature; this assumes that the electron and hole quasi-Fermi levels are separated by $qV$. The cell then emits 0.012 W/cm² of usable light, about 0.3 percent of what it absorbs. Its below-gap emission is about 0.001 W/cm². The share changes by about 0.01 percentage point.

**Warming.** If warming lowers the gap by 0.01 eV at fixed source temperature, $f$ rises to 16.7 percent and $s$ to 90.9 percent. This concerns the optical share, not the voltage.

**Edge leak.** Let a fraction $\ell=0.01$ of the light escape for good on each crossing. Both powers reaching the cell are multiplied by $1-\ell$, so the share of the cell's absorbed power stays at 90.5 percent. The source, however, regains only $(1-\ell)^2R(1-f)P$. The usable share of its heat loss is

$$
\frac{(1-\ell)f}{1-(1-\ell)^2R(1-f)}
=\frac{0.1584}{1-0.9801\times0.8232}=0.82 .
$$

The effect is large because the leak acts on the whole circulating power, which is several times the net power. The two shares, equal in part (a), now differ.

**Comparison with real devices.** The gap and source temperature are close to those of indium gallium arsenide cells with a gap near 0.74 eV, facing a graphite source near 1500 K. The power and current densities found here also require that the source fill the cell's whole view; if it fills only part of that view and the rest is cold, they are lower. A below-gap reflectance of 98 percent is demanding, and the result depends on it: a reflectance of 95 percent would give $s=79$ percent here. An antireflection coating that lowers the reflection of usable light would raise the share above the bare-surface result of part (e), provided that it leaves the below-gap reflectance unchanged. Edge leaks matter too: a leak of 1 percent per crossing lowers the usable share of the source's heat loss from 90.5 to 82 percent. The electrical limit also leaves out series resistance. If 0.50 V is the voltage at the junction, a series resistance of 0.01 Ω cm² at 5.09 A/cm² lowers the voltage at the terminals by 0.05 V, and so the electrical output by a tenth.

The main results are also listed in the numerical output.

## Table of computed values

```
Emitted power above gap: 16.0 %
Emitted power below gap: 84.0 %
Below-gap reflectance: 98.0 %
Below-gap absorbed, of emission: 1.68 %
Returned, of emission: 82.32 %
Total absorbed, of emission: 17.68 %
Usable share, formula: 90.50 %
Usable share, traced slices: 90.50 %
Usable share without mirror: 16.00 %
Share gained per point of reflectance: 4.30 points
Usable share at R = 95 %: 79.21 %
Usable share at R = 97 %: 86.39 %
Usable share at R = 99 %: 95.01 %
Reflectance for 90 % share: 97.88 %
Gap: 0.75 eV
Gap over kT of source: 5.770 (no unit)
Source temperature: 1508 K
Emitted power: 29.36 W/cm2
Usable absorbed power: 4.698 W/cm2
Wasted absorbed power: 0.493 W/cm2
Net absorbed power: 5.191 W/cm2
Returned power: 24.17 W/cm2
Photons emitted above gap, by count: 6.09 %
Usable share by photon count: 76.4 %
Mean usable photon energy: 0.923 eV
Cell voltage: 0.50 V
Current ceiling: 5.09 A/cm2
Efficiency ceiling at this voltage: 49.0 %
Sloping absorptance, plain mean: 2.00 %
Sloping absorptance, weighted mean: 2.19 %
Share, sloping absorptance: 89.67 %
Source emissivity, grey case: 0.90 (no unit)
Share, grey source: 89.57 %
Refractive index, bare front: 3.4 (no unit)
Front reflectance above gap: 29.8 %
Share, front reflection: 87.00 %
Share, grey source and front reflection: 86.15 %
Cell temperature: 300 K
Cell emission above gap: 0.0121 W/cm2
Cell emission below gap: 0.00092 W/cm2
Share, with cell emission: 90.49 %
Gap lowering by warming: 0.01 eV
Emission above lowered gap: 16.73 %
Share, lowered gap: 90.94 %
Edge leak per crossing: 1.0 %
Usable share of source heat loss, leak: 82.0 %
```
